# Residual entropy of partly substituted isotopologue crystals

## Model and conventions

A crystal of one partly substituted isotopologue X is compared with a crystal of its parent P. The worked case is X = CH₂D₂, P = CH₄. Each crystal holds $N=N_A$ molecules, so entropies are molar and $R=Nk_B$. Four premises define the model.

1. **Rigid molecules.** The carbon sits at the centre of a regular tetrahedron with four ligands at distance $r$, the same for H and D. The tetrahedron with isotopes disregarded is the *frame*. Molecules do not exchange ligands, so there is no entropy of mixing of species.
2. **Isotope-blind lattice.** The potential energy $\Phi$ of the crystal depends on the positions and orientations of the frames, and not on which corners carry D. Both crystals have the same volume.
3. **Localised frames.** Each molecule sits in a potential well. The frames have $W_0$ equally populated arrangements in the crystal; $W_0=1$ for an ordered parent.
4. **Degenerate nuclear spins.** The proton has spin 1/2, the deuteron spin 1 and carbon-12 spin 0. A molecule with $n_H$ protons and $n_D$ deuterons has $d=2^{n_H}3^{n_D}$ spin states of equal energy.

The four corner positions at a site lie along

$$\mathbf u_1=\frac{(1,1,1)}{\sqrt3},\quad \mathbf u_2=\frac{(-1,-1,1)}{\sqrt3},\quad \mathbf u_3=\frac{(1,-1,-1)}{\sqrt3},\quad \mathbf u_4=\frac{(-1,1,-1)}{\sqrt3}.$$

**Symmetry number.** $\sigma$ is the number of proper rotations of the molecule that carry every nucleus onto a like nucleus. The parent has $\sigma_P=12$: the identity, eight threefold rotations and three half-turns, which together are the even permutations of the corners. CH₃D keeps the three rotations about its C–D bond, so $\sigma=3$. CH₂D₂ keeps the identity and the half-turn about the bisector of the D–C–D angle, so $\sigma=2$.

**Residual entropy.** The *practical* entropy is the total entropy $S$ less the spin term $R\ln d$. The *calorimetric* entropy is obtained from the vibrational heat capacity at constant volume, with every molecule staying in its well. The residual entropy is their difference:

$$S_{\rm res}=S-R\ln d-S_{\rm cal},\qquad S_{\rm cal}=\int_0^T\frac{C_{\rm vib}}{T'}\,dT'.\tag{1}$$

While the well populations stay fixed, $dS=C_{\rm vib}\,dT/T$, so $S_{\rm res}$ does not depend on temperature. It can be evaluated at low temperature (route 1) or at high temperature (route 2).

**Claim.** If the distinguishable orientations of each molecule are populated equally and independently,

$$S_{\rm res}^X-S_{\rm res}^P=R\ln\frac{\sigma_P}{\sigma}.\tag{2}$$

## Route 1: counting the states allowed by the Pauli principle

**Step 1. Numbered nuclei.** Number the four ligand nuclei and fix the handedness of the numbered tetrahedron. An odd permutation of identical nuclei reverses this handedness. The Pauli principle then fixes the amplitude of the mirror form from that of the original, so the mirror form adds no states.

Fix one arrangement of the frames and consider one site. Let $\mathcal G$ be the rotation group of the parent, of order $\sigma_P$. Each $g\in\mathcal G$ moves the numbered nuclei but leaves the frame in place. By premise 2 it leads to a well of the same depth. There are thus $\sigma_P$ wells, each with a vibrational ground state $|g\rangle$, and these states are taken as orthogonal. With the spin states they span a space of dimension $\sigma_P d$.

**Step 2. Exchange symmetry.** The rotations that permute identical nuclei among themselves form a subgroup $\mathcal H$ of order $\sigma$. An element $h\in\mathcal H$ acts on the spatial states by

$$A_h|g\rangle=|gh^{-1}\rangle,$$

and on the spin states by the corresponding permutation $B_h$. A physical state must obey

$$(A_h\otimes B_h)\,\Psi=\chi(h)\,\Psi,$$

where $\chi(h)=\pm1$ is the parity of the permutation of the protons. Deuterons are bosons and contribute no sign.

**Step 3. Projection.** Since $A$, $B$ and $\chi$ are representations of $\mathcal H$, the operator

$$\Pi=\frac1\sigma\sum_{h\in\mathcal H}\chi(h)\,A_h\otimes B_h$$

is the projector onto the physical states. Their number is its trace:

$$w=\operatorname{tr}\Pi=\frac1\sigma\sum_{h\in\mathcal H}\chi(h)\,\operatorname{tr}A_h\,\operatorname{tr}B_h.$$

The trace of $A_h$ counts the wells with $gh^{-1}=g$. This equation forces $h$ to be the identity, so every other term vanishes. The identity has $\operatorname{tr}A=\sigma_P$, $\operatorname{tr}B=d$ and $\chi=1$. Hence

$$w=\frac{\sigma_P}{\sigma}\,d.\tag{3}$$

The signs $\chi(h)$ have dropped out: the count is the same for fermions and bosons of given $d$.

**Step 4. The crystal.** Exchange of whole molecules between sites is again fixed by the Pauli principle and adds no states. The crystal therefore has $W=W_0\,w^N$ states with no vibration excited. Take them as equally populated, at a temperature low enough that $S_{\rm cal}\to0$. Boltzmann's formula $S=k_B\ln W$ and (1) give

$$S_{\rm res}=k_B\ln W_0+R\ln w-R\ln d=k_B\ln W_0+R\ln\frac{\sigma_P}{\sigma}.\tag{4}$$

For the parent $\sigma=\sigma_P$, and (4) reduces to $k_B\ln W_0$. Subtraction gives (2).

**Step 5. What is being counted.** By Lagrange's theorem the cosets $g\mathcal H$ divide the wells into

$$n=\frac{\sigma_P}{\sigma}$$

classes. Wells in one class differ by a permutation of identical nuclei. A class is therefore one *pattern* of H and D on the four corner positions. For CH₂D₂ the deuterons occupy the pair 12, 13, 14, 23, 24 or 34, and $n=\binom42=6$.

**Check with the spin weights of CH₂D₂.** The half-turn exchanges both the protons and the deuterons, so $\chi=-1$. The proton pair has 3 symmetric spin states and 1 antisymmetric one. The deuteron pair has 6 symmetric and 3 antisymmetric states. Under the joint exchange, $3\cdot6+1\cdot3=21$ spin states are even and $3\cdot3+1\cdot6=15$ are odd.

The two wells of one pattern give one even and one odd spatial combination. The even one takes the 15 odd spin states, and the odd one takes the 21 even spin states. Each pattern thus carries $36=d$ states, and the six patterns carry 216, as (3) requires.

| Molecule | $\sigma$ | $d$ | $n$ | $R\ln n$ in J/(mol K) |
|---|---|---|---|---|
| CH₄ | 12 | 16 | 1 | 0 |
| CH₃D | 3 | 24 | 4 | 11.5 |
| CH₂D₂ | 2 | 36 | 6 | 14.9 |
| CHD₃ | 3 | 54 | 4 | 11.5 |
| CD₄ | 12 | 81 | 1 | 0 |

## Route 2: classical entropy minus calorimetric entropy

This route counts no wells. It finds the two terms of (1) separately, at a temperature $T_1$ where the crystal is in equilibrium and its motion is taken to be both classical and harmonic. The symbol $\Delta$ means X minus P.

**Step 1. The mass matrix.** Let $\mathbf v$ be the velocity of the carbon and $\boldsymbol\Omega$ the angular velocity of the molecule. The atoms have masses $m_a$ and positions $\mathbf r_a$ relative to the carbon. The total mass is $m$ and the centre of mass lies at $\mathbf c$. The kinetic energy

$$\tfrac12\sum_a m_a\,|\mathbf v+\boldsymbol\Omega\times\mathbf r_a|^2$$

is a quadratic form in $(\mathbf v,\boldsymbol\Omega)$ with the $6\times6$ matrix

$$\mathsf M=\begin{pmatrix}m\,\mathsf 1&-m\,\mathsf C\\ m\,\mathsf C&\mathsf I_0\end{pmatrix}.$$

Here $\mathsf I_0$ is the inertia tensor about the carbon, and $\mathsf C$ is defined by $\mathsf C\mathbf y=\mathbf c\times\mathbf y$. Block elimination gives $\det\mathsf M=m^3\det(\mathsf I_0+m\,\mathsf C^2)$. Since $\mathsf C^2=\mathbf c\mathbf c^{T}-c^2\mathsf 1$, the parallel-axis theorem identifies the bracket as the inertia tensor about the centre of mass. With its principal moments $I_A,I_B,I_C$,

$$\det\mathsf M=m^3I_AI_BI_C.\tag{5}$$

This determinant is the same for every orientation of the molecule.

**Step 2. The practical entropy.** Take as coordinates the carbon position $\mathbf x$ and the orientation $O$, with the invariant measure $dO$. The Gaussian integral over the six momenta of one molecule gives $(2\pi k_BT)^3(\det\mathsf M)^{1/2}$. Each molecule takes a phase-space cell $(2\pi\hbar)^6$.

The integral over all orientations meets each physical state $\sigma$ times and is divided by $\sigma$; this is the classical symmetry-number rule. With the spin factor $d^N$ removed, the partition function is

$$Z=\frac{Q}{N!}\left[\left(\frac{k_BT}{2\pi\hbar^2}\right)^{3}\frac{(\det\mathsf M)^{1/2}}{\sigma}\right]^N,\qquad Q=\int e^{-\Phi/k_BT}\prod_{i=1}^N d^3x_i\,dO_i.$$

The integral $Q$ runs over the configurations of the crystal. By premise 2 it is the same for X and P, so it cancels from $\Delta\ln Z$, which is then independent of temperature. The practical entropy is $\partial(k_BT\ln Z)/\partial T$. Therefore

$$\Delta(S-R\ln d)=R\ln\frac{\sigma_P}{\sigma}+\frac R2\ln\frac{\det\mathsf M_X}{\det\mathsf M_P}.\tag{6}$$

**Step 3. The calorimetric entropy.** Hold the boundary of the crystal fixed, so that all $6N$ normal modes have positive frequencies $\omega_\nu$. With $x=\hbar\omega/k_BT$, one mode has the heat capacity $k_Bx^2e^x/(e^x-1)^2$. Integration from absolute zero gives its entropy $s$:

$$\frac{s}{k_B}=\int_x^\infty\frac{y\,e^y}{(e^y-1)^2}\,dy=\frac{x}{e^x-1}-\ln(1-e^{-x})=1-\ln x+\frac{x^2}{24}+\dots$$

In the classical limit $x\to0$ the terms $1-\ln x$ remain. Summing them over the modes at $T_1$ gives

$$\Delta S_{\rm cal}=k_B\ln\frac{\prod_\nu\omega_\nu^P}{\prod_\nu\omega_\nu^X}.\tag{7}$$

**Step 4. The product of the frequencies.** Describe the vibrations by the displacements of the carbons and by small rotation angles about axes fixed in space. Let $\mathsf F$ be the matrix of second derivatives of $\Phi$ in these coordinates. For a given arrangement of the frames it is the same for X and P, whatever the patterns.

The total mass matrix is block diagonal, with one block $\mathsf M$ for each molecule, rotated into that molecule's orientation. The frequencies solve $\det(\mathsf F-\omega^2\mathsf M_{\rm tot})=0$, and the product of the roots is

$$\prod_\nu\omega_\nu^2=\frac{\det\mathsf F}{\det\mathsf M_{\rm tot}}=\frac{\det\mathsf F}{(\det\mathsf M)^N}.\tag{8}$$

The last equality uses the orientation independence of (5). Insert (8) in (7), comparing X and P in the same frame arrangement. Then $\det\mathsf F$ cancels:

$$\Delta S_{\rm cal}=\frac R2\ln\frac{\det\mathsf M_X}{\det\mathsf M_P}.\tag{9}$$

**Step 5. Subtraction.** By (1), $\Delta S_{\rm res}$ is (6) minus (9). The mass terms cancel and leave $R\ln(\sigma_P/\sigma)$, which is (2). The calorimetric integral accounts for the whole effect of the heavier masses and for none of the change in symmetry number.

**The terms for CH₂D₂.** Put the deuterons on corners 1 and 2. The principal axes lie along $(0,0,1)$, $(1,1,0)$ and $(1,-1,0)$, with

$$I_A=\tfrac43(m_H+m_D)r^2,\qquad I_B=\left(2m_H+\tfrac23m_D\right)r^2-mc^2,\qquad I_C=\left(\tfrac23m_H+2m_D\right)r^2-mc^2,$$

where $mc^2=4(m_D-m_H)^2r^2/(3m)$. The parent has three moments equal to $\tfrac83m_Hr^2$, so $r$ cancels from the ratio of determinants.

Take $m_H$ = 1.008 amu, $m_D$ = 2.014 amu and a carbon mass of 12 amu. The practical entropy difference (6) is 21.14 J/(mol K). The calorimetric difference (9) is 6.25 J/(mol K). The remainder is $R\ln6$ = 14.90 J/(mol K).

## Release of the entropy as a Schottky anomaly

The classical free energy of a harmonic well is its depth term plus $k_BT\sum_\nu\ln(\hbar\omega_\nu/k_BT)$. By (8) it is the same for all patterns. The zero-point energy $\tfrac12\sum_\nu\hbar\omega_\nu$ involves the sum of the frequencies, which (8) does not fix. Patterns can therefore differ in energy although $\Phi$ is blind to isotopes.

**Site model.** Take $W_0=1$ and independent sites, hold each carbon fixed, and set tunnelling between wells to zero. Corner position $a$ is restrained by a transverse spring of constant $\kappa_af$. The pure numbers $\kappa_a$ belong to the site and not to the isotope.

A small rotation $\boldsymbol\theta$ moves ligand $a$ by $r\,\boldsymbol\theta\times\mathbf u_a$. The square of this displacement is $r^2\,\boldsymbol\theta\cdot\mathsf P_a\boldsymbol\theta$, with $\mathsf P_a=\mathsf 1-\mathbf u_a\mathbf u_a^T$ and $\sum_a\mathsf P_a=\tfrac83\mathsf 1$. For deuterons on corners $a$ and $b$, the stiffness in units of $fr^2$ and the inertia in units of $m_Hr^2$ are

$$\mathsf K=\sum_{l=1}^4\kappa_l\mathsf P_l,\qquad \mathsf J_{ab}=\tfrac83\,\mathsf 1+\left(\frac{m_D}{m_H}-1\right)(\mathsf P_a+\mathsf P_b).$$

With $\omega_0=\sqrt{f/m_H}$, the three librational frequencies are $\omega_0\sqrt{\lambda_i}$, and the zero-point energy is

$$E_{ab}=\frac{\hbar\omega_0}{2}\sum_{i=1}^3\sqrt{\lambda_i},\qquad \det(\mathsf K-\lambda_i\,\mathsf J_{ab})=0.\tag{10}$$

Every permutation of the corners is produced by an orthogonal transformation. If the permutation leaves the $\kappa_a$ unchanged, this transformation preserves $\mathsf K$ and carries one $\mathsf J_{ab}$ into another. Patterns related by a symmetry of the site thus have equal energies.

**Thermodynamics.** Let $\varepsilon_j$ be the $n$ energies (10) measured from the lowest, which has degeneracy $g_0$. Suppose that the molecules reorient fast enough to stay in equilibrium, and that $k_BT$ lies far below the librational quanta. With $\beta=1/k_BT$ and $z=\sum_je^{-\beta\varepsilon_j}$, the orientational entropy and heat capacity are

$$S_{\rm or}=R\left(\ln z-\beta\frac{\partial\ln z}{\partial\beta}\right),\qquad C_{\rm or}=R\beta^2\frac{\partial^2\ln z}{\partial\beta^2}.\tag{11}$$

For small $\beta$, $\ln z=\ln n-\beta\bar\varepsilon+\tfrac12\beta^2\mu_2+\dots$, where $\bar\varepsilon$ and $\mu_2$ are the mean and variance of the $n$ levels. Hence

$$S_{\rm or}=R\ln n-\frac{R\mu_2}{2(k_BT)^2}+\dots,\qquad C_{\rm or}=\frac{R\mu_2}{(k_BT)^2}+\dots$$

As $T\to0$, $z\to g_0$, so $S_{\rm or}\to R\ln g_0$ and $C_{\rm or}\to0$. If the levels are split, $C_{\rm or}$ is positive between these limits and passes through a maximum, the Schottky anomaly. The entropy under it is

$$\int_0^\infty\frac{C_{\rm or}}{T}\,dT=R\ln\frac{n}{g_0}.\tag{12}$$

The whole of $R\ln n$ is released if the lowest pattern is nondegenerate.

**Three model sites for CH₂D₂.** Assume $\hbar\omega_0$ = 10 meV. The stiffness factors below are also assumed, so the energies and temperatures that follow belong to the model.

- *Tetrahedral site.* All $\kappa_a$ are equal. The six patterns are degenerate, $g_0=6$, and there is no anomaly.
- *Trigonal site.* $\kappa_1$ = 1.3 and $\kappa_2=\kappa_3=\kappa_4$ = 0.9. The patterns form two triplets, according to whether corner 1 holds D.
- *Site without symmetry.* $\kappa_1,\dots,\kappa_4$ = 1.4, 1.1, 0.8, 0.7. The six levels are distinct, and the lowest has the deuterons on the two stiffest corners.

| Corners holding D | $\varepsilon/k_B$ in K, trigonal | $\varepsilon/k_B$ in K, no symmetry |
|---|---|---|
| 12 | 0 | 0 |
| 13 | 0 | 0.301 |
| 14 | 0 | 0.399 |
| 23 | 0.407 | 0.612 |
| 24 | 0.407 | 0.710 |
| 34 | 0.407 | 1.01 |

At the trigonal site $z=3(1+e^{-y})$, with $y=\varepsilon/k_BT$ and $\varepsilon$ the gap. Equation (11) gives $C_{\rm or}=R\,(y/2)^2/\cosh^2(y/2)$. The maximum lies at $y\tanh(y/2)=2$, that is at $y$ = 2.40 or $T$ = 0.170 K. The anomaly releases $R\ln2$ = 5.76 J/(mol K) and leaves $R\ln3$ = 9.13 J/(mol K).

At the site without symmetry, $C_{\rm or}$ peaks at 0.164 K with a height of 8.88 J/(mol K), and the anomaly releases all of $R\ln6$.

Let a calorimetric run on this last model stop at $T_{\min}$ = 4 K. This exceeds the whole spread of the levels. It is also less than a tenth of the lowest librational quantum, which corresponds to 81.6 K. Extrapolating the vibrational heat capacity to zero then misses $S_{\rm or}(T_{\min})$ = 14.87 J/(mol K), which is 0.18 % below $R\ln6$.

## What each route assumes

**Both routes** use premises 1 to 4 and definition (1). Premise 2 makes $W_0$ common to the two crystals in route 1, and makes $Q$ and $\mathsf F$ common to them in route 2. Both give the excess over the parent. By (4), the excess is the whole residual entropy when $W_0=1$.

**Route 1** assumes in addition:

- one localised ground state for each well of the numbered molecule, with these states mutually orthogonal;
- the Pauli principle for protons and deuterons;
- equal populations of all the states counted.

Equal populations hold in equilibrium when $k_BT$ is large compared with the splittings per molecule. Tunnelling among the counted states changes their energies but not the trace (3), so it enters through this same condition. The route uses neither harmonic forces nor a classical limit. It derives the factor $1/\sigma$ from exchange symmetry.

**Route 2** assumes in addition:

- the classical symmetry-number rule, taken as an input;
- a temperature $T_1$ with $\hbar\omega_\nu\ll k_BT_1$ for all modes, at which the wells are still harmonic and their populations are in equilibrium;
- a calorimetric integral that contains the vibrational heat capacity and no heat of redistribution among patterns.

The route needs neither the spin weights nor the number of patterns. It derives the equal populations at $T_1$, because (8) gives all patterns the same classical free energy.

**The release** in the site model, with independent sites and no tunnelling, needs two further conditions: a site that splits the zero-point energies, and reorientation that continues down to temperatures comparable with the splitting. If reorientation in the site model stops at a temperature $T_f$ within the range of (11), the entropy left is $S_{\rm or}(T_f)$. Since $C_{\rm or}\ge0$, it lies between $R\ln g_0$ and $R\ln(\sigma_P/\sigma)$. For CH₂D₂ under these premises, $R\ln6$ is the upper limit of the excess over the parent, reached when the six patterns are populated equally and independently.